**Positronium production in neutral-pion decay**

At leading order in the fine-structure constant α, the rate for π⁰ → γ + triplet positronium, divided by the two-photon rate, is ζ(3)α⁴/2 times the recoil factor (1 − 4m²/M²)³. Here m is the electron mass, M is the pion mass, and ζ(3) is the sum of 1/n³ over all nS levels. The program computes the decay sums from explicit Dirac spinors and polarization vectors, and asserts that they agree with the derived widths and couplings. It obtains the positronium energies and contact densities for n = 1 to 4 by diagonalization in a Laguerre basis and compares them with the closed formulas. It also asserts that the free-pair spectrum, enhanced by Coulomb attraction, joins the averaged bound-level rate at threshold. For a round pion mass of 135 MeV, the output gives a leading ratio of about 1.70 × 10⁻⁹, with 83 percent from n = 1. Radiative corrections are not included.

## Check in Python

```python
"""
Result under test, at leading order in alpha:
  Gamma(pi0 -> photon + triplet positronium) / Gamma(pi0 -> 2 photons)
     = zeta(3) alpha^4 / 2 * (1 - 4 m^2/M^2)^3,  summed over all nS levels.
m: electron mass, M: pion mass, alpha: fine-structure constant.
Relativistic part: hbar = c = m = 1, e^2 = 4 pi alpha, pion vertex F = 1.
Bound-state part: Rydberg atomic units, H = -2 Laplacian - 2/r.
The contact density is |psi_n(0)|^2; a0 = 1/alpha when m = 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import eval_genlaguerre, roots_laguerre

alpha = const.fine_structure
electron_mev = const.physical_constants[
    "electron mass energy equivalent in MeV"][0]
pion_mev = 135.0       # round model input
vector_mev = 770.0     # rough scale of the pion form factor
M = pion_mev / electron_mev
e2 = 4 * np.pi * alpha

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
zero2 = np.zeros((2, 2), dtype=complex)
dirac_alpha = [np.block([[zero2, s], [s, zero2]]) for s in pauli]
transverse = np.array([[0, 1, 0, 0], [0, 0, 1, 0]], dtype=complex)


def vertex(pol1, k1, pol2, k2):
    """Levi-Civita contraction of four vectors, up to a common sign."""
    return np.linalg.det(np.array([pol1, k1, pol2, k2], dtype=complex))


def pair_currents(p):
    """ubar gamma^mu v for all spins, electron p and positron -p."""
    energy = np.sqrt(1 + p @ p)
    sp = np.einsum("i,iab->ab", p, pauli) / (energy + 1)
    scale = np.sqrt(energy + 1)
    one = np.eye(2)
    u = scale * np.vstack([one, sp])
    v = scale * np.vstack([-sp, one])
    comps = [u.conj().T @ v] + [u.conj().T @ a @ v for a in dirac_alpha]
    return np.array(comps)          # index order: mu, spin, spin


def pair_sum(p):
    """Spin and polarization sum of |pi0 -> photon e- e+|^2, and s."""
    s = 4 * (1 + p @ p)
    root = np.sqrt(s)
    omega = (M**2 - s) / (2 * root)
    k = np.array([omega, 0, 0, omega])
    q = np.array([root, 0, 0, 0])
    j = pair_currents(p)
    total = sum(abs(vertex(pol, k, j[:, a, b], q))**2
                for pol in transverse for a in range(2) for b in range(2))
    return e2 / s**2 * total, s


def two_body_factor(s):
    """Momentum / (8 pi M^2) for a photon recoiling against mass^2 = s."""
    return (M**2 - s) / (2 * M) / (8 * np.pi * M**2)


# Two-photon width from explicit polarization vectors
k1 = M / 2 * np.array([1, 0, 0, 1])
k2 = M / 2 * np.array([1, 0, 0, -1])
photon_sum = sum(abs(vertex(a, k1, b, k2))**2
                 for a in transverse for b in transverse)
gamma_2photon = 0.5 * two_body_factor(0.0) * photon_sum
assert np.isclose(gamma_2photon, M**3 / (64 * np.pi), rtol=1e-10)

# Pair at rest: singlet current vanishes, longitudinal state drops out
rest = np.zeros(3)
j_rest = pair_currents(rest)
singlet = (j_rest[:, 0, 0] + j_rest[:, 1, 1]) / np.sqrt(2)
assert np.max(abs(singlet)) < 1e-12
assert np.max(abs(j_rest[1:])) > 1
omega_rest = (M**2 - 4) / 4
k_rest = np.array([omega_rest, 0, 0, omega_rest])
P_rest = np.array([2.0, 0, 0, 0])
for pol in transverse:
    assert abs(vertex(pol, k_rest, [0, 0, 0, 1], P_rest)) < 1e-8
massive_sum = sum(abs(vertex(a, k_rest, b, P_rest))**2
                  for a in transverse for b in np.eye(4)[1:])
assert np.isclose(massive_sum, (M**2 - 4)**2 / 2, rtol=1e-10)


def positronium_s_states(count, lam=0.25, size=40):
    """Energies (Ry) and contact densities (a0^-3) by diagonalization."""
    x, w = roots_laguerre(size + 5)
    r = x / (2 * lam)
    w = w / (2 * lam)
    k = np.arange(size)[:, None]
    norm = np.sqrt((2 * lam)**3 / ((k + 1) * (k + 2)))
    lag = eval_genlaguerre(k, 2.0, x)
    dlag = np.where(k > 0,
                    -eval_genlaguerre(np.maximum(k - 1, 0), 3.0, x), 0.0)
    f = norm * r * lag
    df = norm * ((1 - lam * r) * lag + 2 * lam * r * dlag)
    assert np.allclose((f * w) @ f.T, np.eye(size), atol=1e-9)
    h = 2 * (df * w) @ df.T - 2 * (f * w / r) @ f.T
    energy, coeff = np.linalg.eigh((h + h.T) / 2)
    slope0 = (norm * (k + 1) * (k + 2) / 2)[:, 0] @ coeff
    return energy[:count], slope0[:count]**2 / (4 * np.pi)


levels = np.arange(1, 5)
energies, densities = positronium_s_states(4)
assert np.allclose(energies, -1 / (2 * levels**2), rtol=1e-7)
assert np.allclose(densities, 1 / (8 * np.pi * levels**3), rtol=1e-6)

# Photon-positronium coupling and decay ratio for each level
density_nat = densities * alpha**3
current2 = density_nat * np.sum(abs(j_rest[3])**2)
assert np.allclose(current2, 8 * density_nat, rtol=1e-10)
kappa2 = e2 * current2 / 4**2
assert np.allclose(kappa2, alpha**4 / (4 * levels**3), rtol=1e-6)
rest_sum, s_rest = pair_sum(rest)
ratios = density_nat * rest_sum * two_body_factor(s_rest) / gamma_2photon
recoil = (1 - 4 / M**2)**3
assert np.allclose(ratios, alpha**4 / (2 * levels**3) * recoil, rtol=1e-6)

# Sum over levels, bracketed by integral bounds on the tail
cut = 2000
partial = np.sum(1 / np.arange(1, cut + 1, dtype=float)**3)
zeta3 = float(mp.zeta(3))
assert partial + 0.5 / (cut + 1)**2 < zeta3 < partial + 0.5 / cut**2
total_leading = zeta3 * alpha**4 / 2
total_recoil = ratios[0] * (partial + 0.5 / cut**2)
assert np.isclose(total_recoil, total_leading * recoil, rtol=1e-6)


def free_spectrum(beta):
    """d Gamma/ds over the two-photon width, no Coulomb attraction."""
    p = beta / np.sqrt(1 - beta**2)
    nodes, weights = np.polynomial.legendre.leggauss(8)
    average = 0.0
    for c, w in zip(nodes, weights):
        value, s = pair_sum(p * np.array([np.sqrt(1 - c * c), 0, c]))
        average += w * value / 2
    phase = beta / (8 * np.pi) / (2 * np.pi)
    return phase * two_body_factor(s) * average / gamma_2photon, s


for beta in (0.1, 0.6, 0.95):
    value, s = free_spectrum(beta)
    formula = (2 * alpha / (3 * np.pi * s) * (1 - s / M**2)**3
               * (1 + 2 / s) * beta)
    assert np.isclose(value, formula, rtol=1e-8)

# Continuity of bound and unbound production at threshold
beta_low = alpha / 10
eta = -alpha / (2 * beta_low)
rho = mp.mpf("1e-9")
enhancement = float(abs(mp.coulombf(0, eta, rho) / rho)**2)
assert np.isclose(enhancement, np.pi * alpha / beta_low, rtol=1e-6)
free_low, s_low = free_spectrum(beta_low)
density_continuum = free_low * enhancement


def mass_squared(n):
    return (2 - alpha**2 / (4 * n**2))**2


step = 1e-3
spacing = (mass_squared(4 + step) - mass_squared(4 - step)) / (2 * step)
density_bound = ratios[3] / spacing
assert np.isclose(density_bound, density_continuum, rtol=1e-4)
assert np.isclose(density_continuum, alpha**2 / 4 * recoil, rtol=1e-4)

# Worked example
form_change = (1 - 4 * (electron_mev / vector_mev)**2)**-2 - 1
photon_energy = (M**2 - 4) / (2 * M) * electron_mev
ps_energy = pion_mev - photon_energy
print(f"fine-structure constant: {alpha:.9f} (dimensionless)")
print(f"electron mass: {electron_mev:.6f} MeV")
print(f"pion mass, round input: {pion_mev:.1f} MeV")
print(f"form-factor scale, rough input: {vector_mev:.0f} MeV")
for n, en, de, ra in zip(levels, energies, densities, ratios):
    print(f"n={n}: energy {en:.6f} Ry")
    print(f"n={n}: contact density {de:.6e} a0^-3")
    print(f"n={n}: decay ratio with recoil {ra:.4e} (dimensionless)")
print(f"squared coupling kappa^2, n=1: {kappa2[0]:.4e} (dimensionless)")
print(f"zeta(3): {zeta3:.6f} (dimensionless)")
print(f"alpha^4: {alpha**4:.4e} (dimensionless)")
print(f"total ratio, leading formula: {total_leading:.4e} (dimensionless)")
print(f"total ratio with recoil: {total_recoil:.4e} (dimensionless)")
print(f"share of n=1 in the total: {100 / zeta3:.2f} percent")
print(f"relative recoil change: {recoil - 1:.3e} (dimensionless)")
print(f"relative form-factor change: {form_change:.2e} (dimensionless)")
print(f"alpha/pi, loop expansion parameter: {alpha / np.pi:.2e}"
      " (dimensionless)")
print(f"two-photon decays per Ps: {1 / total_leading:.3e} (count)")
print(f"photon energy, pion at rest: {photon_energy:.4f} MeV")
print(f"Ps energy, pion at rest: {ps_energy:.4f} MeV")
print(f"Ps Lorentz factor: {ps_energy / (2 * electron_mev):.2f}"
      " (dimensionless)")
print(f"Coulomb enhancement at beta=alpha/10: {enhancement:.4f}"
      " (dimensionless)")
print(f"threshold density, bound side: {density_bound:.5e} m^-2")
print(f"threshold density, free side: {density_continuum:.5e} m^-2")
print("checks complete")
```

It prints:

```
fine-structure constant: 0.007297353 (dimensionless)
electron mass: 0.510999 MeV
pion mass, round input: 135.0 MeV
form-factor scale, rough input: 770 MeV
n=1: energy -0.500000 Ry
n=1: contact density 3.978874e-02 a0^-3
n=1: decay ratio with recoil 1.4176e-09 (dimensionless)
n=2: energy -0.125000 Ry
n=2: contact density 4.973592e-03 a0^-3
n=2: decay ratio with recoil 1.7720e-10 (dimensionless)
n=3: energy -0.055556 Ry
n=3: contact density 1.473657e-03 a0^-3
n=3: decay ratio with recoil 5.2504e-11 (dimensionless)
n=4: energy -0.031250 Ry
n=4: contact density 6.216990e-04 a0^-3
n=4: decay ratio with recoil 2.2150e-11 (dimensionless)
squared coupling kappa^2, n=1: 7.0893e-10 (dimensionless)
zeta(3): 1.202057 (dimensionless)
alpha^4: 2.8357e-09 (dimensionless)
total ratio, leading formula: 1.7043e-09 (dimensionless)
total ratio with recoil: 1.7040e-09 (dimensionless)
share of n=1 in the total: 83.19 percent
relative recoil change: -1.719e-04 (dimensionless)
relative form-factor change: 3.52e-06 (dimensionless)
alpha/pi, loop expansion parameter: 2.32e-03 (dimensionless)
two-photon decays per Ps: 5.867e+08 (count)
photon energy, pion at rest: 67.4961 MeV
Ps energy, pion at rest: 67.5039 MeV
Ps Lorentz factor: 66.05 (dimensionless)
Coulomb enhancement at beta=alpha/10: 31.4159 (dimensionless)
threshold density, bound side: 1.33106e-05 m^-2
threshold density, free side: 1.33105e-05 m^-2
checks complete
```
